**Tension hardens the out-of-plane response of a paraelectric SrTiO₃ film**

For a (001) film with equal in-plane strains $u$ and a stress-free top face, the result is $1/(\varepsilon_0\chi_{33})=2a-4uQ_{12}/(s_{11}+s_{12})$, where $a$ is the quadratic Landau coefficient, $Q_{12}$ the transverse electrostriction coefficient and $s_{ij}$ the compliances. The program minimises the six-component elastic energy over the free strains and asserts that its numerical curvatures agree with the closed formulas in and out of the plane. It asserts that reversing the sign of $Q_{12}$ turns hardening into softening, and that a positive fixed-strain coefficient $q_{12}$ does not. It also asserts the value of $\chi_{33}$ at the in-plane stability limit, the series capacitance of the stack, and the fall of stored charge with tension at four gate voltages. With rough SrTiO₃ parameters at 300 K and 0.5 % tension, the relative permittivity goes from 303 to 454 in the plane and to 240 along the normal. The zero-bias capacitance of a 10 nm stack falls from 12.9 to 11.5 µF/cm². With these inputs the small-signal order reverses at a gate voltage of 2.2 V, where the film field exceeds the assumed breakdown field of 1 MV/cm. The reversal point depends strongly on the rough inputs, and a larger interface capacitance can bring it below that field.

## Numerical verification

```python
"""
Result under test: a (001) paraelectric film with equal in-plane strains u and a
stress-free top face has out-of-plane inverse susceptibility
    1/(eps0*chi33) = 2*a - 4*u*Q12/(s11+s12),
so tension hardens the out-of-plane response when Q12 < 0, although it softens
the in-plane response when Q11+Q12 > 0.
Symbols (SI): P total polarisation, a quadratic Landau coefficient, a11 and a12
quartic coefficients at constant stress, Q electrostriction, s compliance,
c stiffness, t film thickness, ci total interface capacitance per area.
Material and interface inputs are rough typical values for SrTiO3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

eps0, qe, kB = const.epsilon_0, const.e, const.k
hbar, me = const.hbar, const.m_e

curie_const, curie_temp, temp, temp_hot = 8.0e4, 35.0, 300.0, 360.0
Q11, Q12, Q44 = 0.046, -0.013, 0.019
s11, s12, s44 = 3.5e-12, -0.85e-12, 7.9e-12
a11, a12 = 1.7e9, 1.4e9
strain, t, ci, volt = 0.005, 10e-9, 0.25, 0.5


def landau_a(T):
    return (T - curie_temp) / (2 * eps0 * curie_const)


a_300 = landau_a(temp)


def stiffness_matrix(s12_val):
    s = np.zeros((6, 6))
    s[:3, :3] = s12_val
    s[range(3), range(3)] = s11
    s[range(3, 6), range(3, 6)] = s44
    return np.linalg.inv(s)


def film_energy(P, u, a=a_300, q12=Q12, s12_val=s12):
    """Energy density, minimised numerically over the three free strains."""
    p2 = np.array(P)**2
    landau = a * p2.sum() + a11 * (p2**2).sum()
    landau += a12 * (p2[0]*p2[1] + p2[1]*p2[2] + p2[0]*p2[2])
    spont = np.empty(6)
    spont[:3] = q12 * p2.sum() + (Q11 - q12) * p2
    spont[3:] = Q44 * np.array([P[1]*P[2], P[0]*P[2], P[0]*P[1]])
    c = stiffness_matrix(s12_val)
    held, free = [0, 1, 5], [2, 3, 4]
    elastic = np.zeros(6)
    elastic[held] = np.array([u, u, 0.0]) - spont[held]
    elastic[free] = -np.linalg.solve(c[np.ix_(free, free)],
                                     c[np.ix_(free, held)] @ elastic[held])
    return landau + 0.5 * elastic @ c @ elastic


def curvature(axis, u, base=(0.0, 0.0, 0.0), **kw):
    h = 3e-4
    step = np.zeros(3)
    step[axis] = h
    base = np.array(base)
    return (film_energy(base + step, u, **kw) + film_energy(base - step, u, **kw)
            - 2 * film_energy(base, u, **kw)) / h**2


def a_out(u, a=a_300, q12=Q12):
    return a - 2 * u * q12 / (s11 + s12)


def a_in(u, a=a_300):
    return a - u * (Q11 + Q12) / (s11 + s12)


b_out = a11 + Q12**2 / (s11 + s12)
b_cross = a12 + Q12 * (Q11 + Q12) / (s11 + s12)


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


# Quadratic response: minimised energy against closed formulas.
for u in (-0.01, -0.003, 0.0, 0.005, 0.01):
    assert close(curvature(2, u), 2 * a_out(u), 1e-4)
    assert close(curvature(0, u), 2 * a_in(u), 1e-4)
assert curvature(2, strain) > curvature(2, 0.0)
assert curvature(0, strain) < curvature(0, 0.0)

# Control: reversing the sign of Q12 must turn hardening into softening.
assert curvature(2, strain, q12=-Q12) < curvature(2, 0.0, q12=-Q12)

# Control: a positive fixed-strain coefficient q12 does not undo the hardening.
def fixed_strain_q12(s12_val):
    c = stiffness_matrix(s12_val)
    return c[0, 1] * Q11 + (c[0, 0] + c[0, 1]) * Q12


s12_control = -1.2e-12
assert fixed_strain_q12(s12) < 0 < fixed_strain_q12(s12_control)
assert (curvature(2, strain, s12_val=s12_control)
        > curvature(2, 0.0, s12_val=s12_control))

# At the in-plane stability limit chi33 is finite and reduced.
ratio_limit = (Q11 + Q12) / (Q11 - Q12)
for s12_val in (s12, s12_control):
    u_lim = brentq(lambda u: curvature(0, u, s12_val=s12_val), 0.0, 0.05)
    ratio_num = (curvature(2, 0.0, s12_val=s12_val)
                 / curvature(2, u_lim, s12_val=s12_val))
    assert close(ratio_num, ratio_limit, 1e-3)
u_in_limit = a_300 * (s11 + s12) / (Q11 + Q12)
assert close(brentq(lambda u: curvature(0, u), 0.0, 0.05), u_in_limit, 1e-3)
u_out_limit = a_300 * (s11 + s12) / (2 * Q12)
assert close(brentq(lambda u: curvature(2, u), -0.05, 0.0), u_out_limit, 1e-3)


# Nonlinear field law and in-plane stiffness under bias.
def field(P, u):
    return 2 * a_out(u) * P + 4 * b_out * P**3


for P in (0.05, 0.1, 0.2):
    h = 1e-4
    slope = (film_energy((0, 0, P + h), strain)
             - film_energy((0, 0, P - h), strain)) / (2 * h)
    assert close(slope, field(P, strain), 1e-5)
    assert close(curvature(0, strain, base=(0, 0, P)),
                 2 * a_in(strain) + 2 * b_cross * P**2, 1e-4)


def eps_of_stiffness(k):
    return 1 + 1 / (eps0 * k)


def eps_at_field(E, u):
    P = brentq(lambda p: field(p, u) - E, 0.0, 2.0)
    return eps_of_stiffness(2 * a_out(u) + 12 * b_out * P**2)


P_cross = np.sqrt(a_300 / (6 * b_out))
E_cross = 8 / 3 * a_300 * P_cross
E_cross_num = brentq(lambda E: eps_at_field(E, 1e-4) - eps_at_field(E, -1e-4),
                     2e7, 3e8)
assert close(E_cross_num, E_cross, 2e-3)


# Film in series with its interfaces.
def stack_state(V, u):
    def excess(P):
        E = field(P, u)
        return E * t + (eps0 * E + P) / ci - V
    P = brentq(excess, -2.0, 2.0, xtol=1e-14)
    E = field(P, u)
    return P, E, eps0 * E + P


def stack_cap(V, u):
    P = stack_state(V, u)[0]
    eps_diff = eps_of_stiffness(2 * a_out(u) + 12 * b_out * P**2)
    return 1 / (t / (eps0 * eps_diff) + 1 / ci)


for V in (0.0, volt, 2.0):
    for u in (0.0, strain):
        dV = 1e-4
        cap_num = (stack_state(V + dV, u)[2] - stack_state(V - dV, u)[2]) / (2*dV)
        assert close(cap_num, stack_cap(V, u), 1e-5)
for V in (0.1, 0.5, 2.0, 5.0):
    charges = [stack_state(V, u)[2] for u in np.linspace(0, 0.01, 6)]
    assert np.all(np.diff(charges) < 0)
V_cross = brentq(lambda V: stack_cap(V, strain) - stack_cap(V, 0.0), 0.2, 8.0)
assert stack_cap(volt, strain) < stack_cap(volt, 0.0)
assert stack_cap(1.2 * V_cross, strain) > stack_cap(1.2 * V_cross, 0.0)
for V in (volt, V_cross):
    P_bias = stack_state(V, strain)[0]
    assert min(curvature(i, strain, base=(0, 0, P_bias)) for i in range(3)) > 0

# Zero-bias example.
eps_bulk = eps_of_stiffness(2 * a_300)
eps_out = eps_of_stiffness(2 * a_out(strain))
eps_in = eps_of_stiffness(2 * a_in(strain))
film_cap0, film_cap1 = eps0 * eps_bulk / t, eps0 * eps_out / t
cap0, cap1 = stack_cap(0.0, 0.0), stack_cap(0.0, strain)
film_loss, stack_loss = 1 - film_cap1 / film_cap0, 1 - cap1 / cap0
assert 0 < stack_loss < film_loss
heat_out = 2 * eps0 * curie_const * (a_out(strain) - a_300)
heat_in = 2 * eps0 * curie_const * (a_in(strain) - a_300)
assert close(curvature(2, 0.0, a=landau_a(temp + heat_out)),
             curvature(2, strain), 1e-4)
assert close(curvature(0, 0.0, a=landau_a(temp + heat_in)),
             curvature(0, strain), 1e-4)

# Size of neglected effects.
a_hot = landau_a(temp_hot)
eps_hot0 = eps_of_stiffness(2 * a_hot)
eps_hot1 = eps_of_stiffness(2 * a_out(strain, a=a_hot))
eps_weak = eps_of_stiffness(2 * a_out(strain, q12=-0.010))
eps_strong = eps_of_stiffness(2 * a_out(strain, q12=-0.016))
burgers, poisson = 0.39e-9, -s12 / s11
stress = strain / (s11 + s12)
line_length = burgers / (s44 * 4 * np.pi * (1 - poisson) * stress)
h_crit = brentq(lambda h: h - line_length * (np.log(h / burgers) + 1),
                burgers, 200e-9)
assert t < h_crit
P0, E0, D0 = stack_state(volt, 0.0)
P1, E1, D1 = stack_state(volt, strain)
E_break, barrier, eps_opt = 1.0e8, 1.0, 5.0
lowering = np.sqrt(qe * E1 / (4 * np.pi * eps0 * eps_opt))
richardson = 4 * np.pi * me * kB**2 * qe / const.h**3


def leakage(T):
    return richardson * T**2 * np.exp(-qe * (barrier - lowering) / (kB * T))


assert barrier > E1 * t
wkb = 2 * quad(lambda x: np.sqrt(2 * me * qe * (barrier - E1 * x)) / hbar, 0, t)[0]
displacement = 2 * np.pi * 1e6 * stack_cap(volt, strain) * volt

uF, MV = 100.0, 1e-8
print(f"Curie constant, Curie temperature: {curie_const:.0f} K, {curie_temp:.0f} K")
print(f"Q11, Q12, Q44: {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"s11, s12, s44: {s11*1e12:.2f}, {s12*1e12:.2f}, {s44*1e12:.2f} 1e-12 m^2/N")
print(f"a11, a12: {a11:.2e}, {a12:.2e} J m^5/C^4")
print(f"temperature, strain: {temp:.0f} K, {100*strain:.2f} %")
print(f"thickness, gate voltage: {t*1e9:.0f} nm, {volt:.2f} V")
print(f"interface capacitance: {ci*uF:.1f} uF/cm^2")
print(f"Landau a at 300 K: {a_300:.4e} J m/C^2")
print(f"in-plane stress: {stress/1e9:.3f} GPa")
print(f"inverse susceptibility, unstrained: {2*a_300:.4e} m/F")
print(f"inverse susceptibility, out of plane: {2*a_out(strain):.4e} m/F")
print(f"inverse susceptibility, in plane: {2*a_in(strain):.4e} m/F")
print(f"same from minimised energy, out: {curvature(2, strain):.4e} m/F")
print(f"same from minimised energy, in: {curvature(0, strain):.4e} m/F")
print(f"permittivity unstrained: {eps_bulk:.1f} (relative)")
print(f"permittivity out of plane, strained: {eps_out:.1f} (relative)")
print(f"permittivity in plane, strained: {eps_in:.1f} (relative)")
print(f"mode frequency ratio, out of plane: {np.sqrt(a_out(strain)/a_300):.3f}")
print(f"mode frequency ratio, in plane: {np.sqrt(a_in(strain)/a_300):.3f}")
print(f"equivalent temperature shift, out: {heat_out:+.1f} K")
print(f"equivalent temperature shift, in: {heat_in:+.1f} K")
print(f"in-plane stability limit: {100*u_in_limit:+.2f} % strain")
print(f"chi33/chi0 at that limit: {ratio_limit:.3f}")
print(f"out-of-plane stability limit, zero film field: {100*u_out_limit:+.2f} % strain")
print(f"fixed-strain q12, example: {fixed_strain_q12(s12):.2e} J m/C^2")
print(f"fixed-strain q12, control: {fixed_strain_q12(s12_control):.2e} J m/C^2")
print(f"control s12: {s12_control*1e12:.2f} 1e-12 m^2/N")
print(f"film capacitance, 0 / strained: {film_cap0*uF:.2f} / {film_cap1*uF:.2f} uF/cm^2")
print(f"stack capacitance, 0 / strained: {cap0*uF:.2f} / {cap1*uF:.2f} uF/cm^2")
print(f"capacitance loss, film / stack: {100*film_loss:.1f} / {100*stack_loss:.1f} %")
eot0, eot1 = 3.9 * eps0 / cap0 * 1e9, 3.9 * eps0 / cap1 * 1e9
print(f"equivalent oxide thickness (3.9), 0 / strained: {eot0:.3f} / {eot1:.3f} nm")
print(f"b3 out-of-plane quartic: {b_out:.3e} J m^5/C^4")
print(f"a13 mixed quartic: {b_cross:.3e} J m^5/C^4")
print(f"film field at 0.5 V, 0 / strained: {E0*MV:.3f} / {E1*MV:.3f} MV/cm")
print(f"charge at 0.5 V, 0 / strained: {D0*uF:.2f} / {D1*uF:.2f} uC/cm^2")
cb0, cb1 = stack_cap(volt, 0.0) * uF, stack_cap(volt, strain) * uF
print(f"stack capacitance at 0.5 V, 0 / strained: {cb0:.2f} / {cb1:.2f} uF/cm^2")
print(f"local crossover at u=0: {E_cross*MV:.3f} MV/cm, P = {P_cross*uF:.2f} uC/cm^2")
print(f"same crossover found numerically: {E_cross_num*MV:.3f} MV/cm")
Ex0, Ex1 = stack_state(V_cross, 0.0)[1], stack_state(V_cross, strain)[1]
print(f"stack crossover voltage: {V_cross:.2f} V")
print(f"film field there, 0 / strained: {Ex0*MV:.2f} / {Ex1*MV:.2f} MV/cm")
print(f"permittivity at 360 K, 0 / strained: {eps_hot0:.1f} / {eps_hot1:.1f}")
print(f"strained eps33 for Q12 = -0.010 / -0.016: {eps_weak:.1f} / {eps_strong:.1f}")
print(f"Burgers vector, Poisson ratio: {burgers*1e9:.2f} nm, {poisson:.3f}")
print(f"rough dislocation critical thickness: {h_crit*1e9:.1f} nm")
print(f"rough breakdown field: {E_break*MV:.1f} MV/cm")
print(f"strained film field / breakdown field: {E1/E_break:.3f}")
print(f"barrier, optical permittivity: {barrier:.1f} eV, {eps_opt:.1f}")
print(f"image-force barrier lowering: {lowering:.3f} eV")
print(f"thermionic leakage, 300 K: {leakage(temp)*1e-4:.1e} A/cm^2")
print(f"thermionic leakage, 360 K: {leakage(temp_hot)*1e-4:.1e} A/cm^2")
print(f"displacement current, 0.5 V at 1 MHz: {displacement*1e-4:.1f} A/cm^2")
print(f"tunnelling exponent (free-electron mass): {wkb:.1f}")
print("verified")
```

Running it gives:

```
Curie constant, Curie temperature: 80000 K, 35 K
Q11, Q12, Q44: 0.046, -0.013, 0.019 m^4/C^2
s11, s12, s44: 3.50, -0.85, 7.90 1e-12 m^2/N
a11, a12: 1.70e+09, 1.40e+09 J m^5/C^4
temperature, strain: 300 K, 0.50 %
thickness, gate voltage: 10 nm, 0.50 V
interface capacitance: 25.0 uF/cm^2
Landau a at 300 K: 1.8706e+08 J m/C^2
in-plane stress: 1.887 GPa
inverse susceptibility, unstrained: 3.7412e+08 m/F
inverse susceptibility, out of plane: 4.7223e+08 m/F
inverse susceptibility, in plane: 2.4959e+08 m/F
same from minimised energy, out: 4.7223e+08 m/F
same from minimised energy, in: 2.4959e+08 m/F
permittivity unstrained: 302.9 (relative)
permittivity out of plane, strained: 240.2 (relative)
permittivity in plane, strained: 453.5 (relative)
mode frequency ratio, out of plane: 1.124
mode frequency ratio, in plane: 0.817
equivalent temperature shift, out: +69.5 K
equivalent temperature shift, in: -88.2 K
in-plane stability limit: +1.50 % strain
chi33/chi0 at that limit: 0.559
out-of-plane stability limit, zero film field: -1.91 % strain
fixed-strain q12, example: -8.17e+08 J m/C^2
fixed-strain q12, control: 1.88e+09 J m/C^2
control s12: -1.20 1e-12 m^2/N
film capacitance, 0 / strained: 26.82 / 21.26 uF/cm^2
stack capacitance, 0 / strained: 12.94 / 11.49 uF/cm^2
capacitance loss, film / stack: 20.7 / 11.2 %
equivalent oxide thickness (3.9), 0 / strained: 0.267 / 0.301 nm
b3 out-of-plane quartic: 1.764e+09 J m^5/C^4
a13 mixed quartic: 1.238e+09 J m^5/C^4
film field at 0.5 V, 0 / strained: 0.250 / 0.276 MV/cm
charge at 0.5 V, 0 / strained: 6.25 / 5.61 uC/cm^2
stack capacitance at 0.5 V, 0 / strained: 11.70 / 10.69 uF/cm^2
local crossover at u=0: 0.663 MV/cm, P = 13.30 uC/cm^2
same crossover found numerically: 0.663 MV/cm
stack crossover voltage: 2.17 V
film field there, 0 / strained: 1.35 / 1.40 MV/cm
permittivity at 360 K, 0 / strained: 247.2 / 203.8
strained eps33 for Q12 = -0.010 / -0.016: 252.2 / 229.2
Burgers vector, Poisson ratio: 0.39 nm, 0.243
rough dislocation critical thickness: 12.2 nm
rough breakdown field: 1.0 MV/cm
strained film field / breakdown field: 0.276
barrier, optical permittivity: 1.0 eV, 5.0
image-force barrier lowering: 0.089 eV
thermionic leakage, 300 K: 5.4e-09 A/cm^2
thermionic leakage, 360 K: 2.8e-06 A/cm^2
displacement current, 0.5 V at 1 MHz: 33.6 A/cm^2
tunnelling exponent (free-electron mass): 95.0
verified
```
